# Parkin-Coulter displacement equations for silicon carbide and their one-element limit

## Two sublattices, two thresholds

A silicon ion of 10 keV entering silicon carbide knocks atoms off their sites, and these atoms displace others. A carbon atom leaves its site after receiving roughly 20 eV, a silicon atom after roughly 35 eV. How many vacancies form on each sublattice cannot be read from the composition, because thresholds, masses and charges all differ. The Parkin-Coulter equations follow the averages of such a cascade. If the two kinds of atom are made identical, they should return the one-element result. They do so for site vacancies, provided that stopping, binding and capture rules are made identical too.

## Balance over a short path

Let a moving atom of type $i$ have energy $E$, and let $G_i(E)$ be the mean of some additive count over everything it will still cause. Its own vacancy is not counted. The target is random, with atomic fractions $f_k$, and collisions are binary and independent.

Let the atom cross a layer with $\delta$ atoms per unit area, $\delta$ being small. It loses $S_i\delta$ to electrons, where $S_i$ is the electronic stopping cross-section. With probability $\delta f_k\,d\sigma_{ik}$ it gives energy $T$ to an atom $k$. That atom is displaced with probability $p_k(T)$ and starts with energy $T-B$, where $B$ is a binding loss. The projectile may then be captured at the emptied site, with probability $\chi_{ik}(E-T)$; otherwise it goes on with energy $E-T$. If the collision itself adds $s_{ik}$ to the count, then

$$
\begin{aligned}
G_i(E)={}&\Big(1-\delta\sum_k f_k\!\int\! d\sigma_{ik}\Big)G_i(E-S_i\delta)\\
&+\delta\sum_k f_k\!\int\! d\sigma_{ik}\,\big[s_{ik}+p_kG_k(T-B)+(1-p_k\chi_{ik})G_i(E-T)\big].
\end{aligned}
$$

Expand $G_i(E-S_i\delta)=G_i-S_i\delta\,G_i'$, cancel $G_i(E)$, divide by $\delta$ and let $\delta\to0$:

$$
S_iG_i'=\sum_k f_k\!\int_0^{\Lambda_{ik}E}\!\!d\sigma_{ik}\big[s_{ik}+p_kG_k(T-B)+(1-p_k\chi_{ik})G_i(E-T)-G_i(E)\big]. \tag{1}
$$

The largest transfer is $\Lambda_{ik}E$, with $\Lambda_{ik}=4M_iM_k/(M_i+M_k)^2\le1$. Hence $G_i=0$ up to the lowest threshold $E_{\min}$.

The baseline has $B=0$, a sharp threshold ($p_k=1$ for $T\ge E_k$, otherwise 0), and capture when $E-T<E_k$, whichever type the projectile is. This capture rule is a modelling choice.

Two sources suffice. The choice $s_{ik}=p_k\delta_{kj}$ gives $D_{ij}$, the displaced atoms of type $j$. The choice $s_{ik}=p_k\chi_{ik}\delta_{ia}\delta_{kj}$ gives $C_{i,aj}$, the captures of atoms $a$ on sites $j$. Each capture closes a vacancy, so the open sites are

$$V_{ij}=D_{ij}-\sum_aC_{i,aj}.$$

The change in the number of off-site atoms of type $j$, with the projectile counted as off-site at the start, is a different quantity, $N_{ij}=D_{ij}-\sum_kC_{i,jk}$. The first subtracts by site, the second by atom. Their sums over $j$ agree.

## Collisions and stopping

With $e^2$ standing for $e^2/4\pi\varepsilon_0$, take

$$
d\sigma=\frac{\pi a^2}{2}\frac{\varphi(t)}{t^{3/2}}dt,\quad t=\frac{\epsilon^2T}{\Lambda E},\quad \epsilon=\frac{aM_kE}{(M_i+M_k)Z_iZ_ke^2},
$$

where $a=0.8853\,a_0(Z_i^{2/3}+Z_k^{2/3})^{-1/2}$ and, in the Thomas-Fermi form,

$$\varphi=1.309\,t^{1/6}\big[1+(2.618\,t^{2/3})^{2/3}\big]^{-3/2}.$$

For large $t$ the bracket, with its exponent, tends to $1/(2.618\,t^{2/3})$, so $\varphi\to1/(2\sqrt t)$. Then $d\sigma=(\pi a^2/4)(\Lambda E/\epsilon^2)\,dT/T^2$. Inserting $\epsilon$ and $\Lambda$ gives $\pi M_iZ_i^2Z_k^2e^4\,dT/(M_kET^2)$, which is Rutherford scattering.

For small $T$, $d\sigma\propto T^{-4/3}dT$, and the total cross-section diverges. Equation (1) remains finite: below the threshold its bracket is $G_i(E-T)-G_i(E)\approx-TG_i'$, and $T^{-1/3}$ is integrable. The balance is therefore taken first with a small cut-off in $T$, which is then removed.

Electronic stopping is Lindhard's, summed over the two elements:

$$S_i=\sum_kf_k\,\frac{8\pi e^2a_0Z_i^{7/6}Z_k}{(Z_i^{2/3}+Z_k^{2/3})^{3/2}}\,\frac{v}{v_0},$$

with $v$ the projectile speed and $v_0$ the Bohr speed. It grows as $\sqrt E$.

## The one-element limit

Let $S_i$, $d\sigma_{ik}$, $p_k$, $B$ and $\chi_{ik}$ be independent of the labels. Try $D_{ij}=f_jD$. The source becomes $\sum_kf_kp\,\delta_{kj}=f_jp$. The recoil term becomes $\sum_kf_kp\,f_jD(T-B)=f_jp\,D(T-B)$, because $\sum_kf_k=1$. All other terms carry $f_j$ as well. Dividing by it leaves

$$SD'=\int d\sigma\big[p+pD(T-B)+(1-p\chi)D(E-T)-D(E)\big],$$

the one-element equation. For vacancies the source is $p(1-\chi)\delta_{kj}$, and the same steps give $V_{ij}=f_jV$.

This is the solution if (1) has no other. Let $u_i$ be the difference of two continuous, differentiable solutions, zero up to some $E_*\ge E_{\min}$. On $[E_*,E_*+h]$, with $h<\Lambda_{\min}E_{\min}$, suppose that the largest value over all types is $m>0$, reached by $u_i$ at $\hat E$. There $u_i'\ge0$.

- The recoil term is at most $m\sum_kf_k\sigma_{ik}(T>E_*)$, since $u_k$ vanishes below $E_*$.
- The projectile terms are at most $-m\sum_kf_k\sigma_{ik}(T>\hat E-E_*)$, since such transfers leave it where $u_i=0$.

As $\hat E-E_*\le h$ is smaller than both $E_*$ and $\Lambda_{ik}\hat E$, the second sum is strictly the larger. The right side is negative while the left is not, a contradiction. The same argument for $-u$ excludes negative values. Repeating it in steps of $h$ covers all energies.

**The net count by atom type does not reduce in this way.** Let $q(E)$ be the probability that the first atom is itself captured, and $C$ the mean number of captures. The first atom has label $i$. Every other captured atom is a recoil, whose label is drawn with probability $f_j$ regardless of its motion. Thus $\sum_kC_{i,jk}=\delta_{ij}q+f_j(C-q)$, and with $V=D-C$

$$N_{ij}=f_jD-\delta_{ij}q-f_j(C-q)=f_j(V+q)-\delta_{ij}q. \tag{2}$$

Summed over $j$, this is $V$. Separately, the counts remember the projectile.

For atoms with the properties of silicon, labelled in fractions 0.3 and 0.7, the values at 500 eV are $V=3.700$ and $q=0.375$; a finer grid lowers $V$ by 0.001 to 0.002. A projectile with the first label gives $N=0.3\times4.075-0.375=0.85$ for its own label and $0.7\times4.075=2.85$ for the other. Proportional sharing would give 1.11 and 2.59.

## A case solved by hand

Equal hard spheres with $d\sigma=\sigma_0\,dT/E$, no electronic stopping and one threshold $E_d$ show what the capture rule does. Sum over $j$. Wherever capture acts, $E-T<E_d$ and the projectile could displace nothing more, so the factor $1-p\chi$ has no effect on later events. Multiplying (1) by $E/\sigma_0$ gives

$$ED=(E-E_d)+2\int_{E_d}^ED(x)\,dx .$$

The factor 2 counts the recoil and the projectile. Differentiation gives $D+ED'=1+2D$, or $ED'=1+D$. With $D(E_d)=0$, $D=E/E_d-1$.

A vacancy stays open only if $T\ge E_d$ and $E-T\ge E_d$, so its source has length $E-2E_d$, or zero if that is negative. Between $E_d$ and $2E_d$, $EV'=V$ with $V(E_d)=0$, hence $V=0$. Above, $EV'=1+V$ with $V(2E_d)=0$, hence

$$1+V=\frac{E}{2E_d}.$$

Now let a site capture atoms of its own label alone, with $f_1=f_2=1/2$. Half of the former captures disappear. Between $E_d$ and $2E_d$ the source is $\tfrac12(E-E_d)$, so $EV'=\tfrac12+V$ and $V=\tfrac12(E/E_d-1)$, which reaches $\tfrac12$ at $2E_d$. Above, the source is $E-\tfrac32E_d$, again $EV'=1+V$, and matching at $2E_d$ gives

$$1+V=\frac{3E}{4E_d}.$$

The atoms are still identical in mass, charge and threshold, yet above $2E_d$ the value of $1+V$ is 1.5 times that of the one-element result. For $E=800$ eV and $E_d=25$ eV the formulas give $D=31$ and $1+V=16$ or 24. The numerical solution gives 31.000, 15.999 and 23.999.

## Discretisation and its error

Take energies $E_m$ in geometric progression, with $G$ linear between them. Each integral over $T$ is then a weighted sum of nodal values. Recoils and slowed projectiles have at most the energy $E_m$, so ordering the unknowns by energy gives a block-triangular linear system. One matrix serves all sources.

For the derivative let $h_1=E_m-E_{m-1}$ and $h_2=E_m-E_{m-2}$. Taylor's formula gives $G_m-G_{m-r}=h_rG'-\tfrac12h_r^2G''+\dots$ for $r=1,2$. Multiply the first difference by $h_2/h_1$, the second by $h_1/h_2$, and subtract; the $G''$ terms cancel:

$$
G'\approx\frac{1}{h_2-h_1}\Big[\frac{h_2}{h_1}(G_m-G_{m-1})-\frac{h_1}{h_2}(G_m-G_{m-2})\Big].
$$

The next Taylor term leaves an error of size $h_1h_2|G'''|/6$. The first step uses a two-point difference.

The integrals are split at the jumps of the integrand and at some of its corners, with 24 Gauss points per piece. In the piece that starts at $T=0$, put $T=bu^3$, with $b$ its upper end. Then $d\sigma\propto u^{-2}du$, the bracket is proportional to $u^3$, and the integrand starts as $u\,du$, which no longer diverges.

Interpolation costs more than the derivative does. In the last interval, of width $h$, the chord differs from $G(E-T)$ by $\tfrac12T(h-T)|G''|$ to leading order. Weighted with $T^{-4/3}$,

$$
\int_0^h T(h-T)\,T^{-4/3}dT=\Big(\frac32-\frac35\Big)h^{5/3}=\frac{9}{10}h^{5/3}.
$$

Larger transfers contribute at most of order $h^2\sigma(T>h)\propto h^{5/3}$ as well. Where $G$ is smooth, the equation is thus satisfied to order $h^{5/3}$, not $h^2$.

For the 10 keV ion in silicon carbide, going from 121 to 241 nodes changes the total vacancies by 0.05 %. If the order $5/3$ carries over to the solution, the remaining grid error is $0.05/(2^{5/3}-1)\approx0.02$ %. At the lowest threshold the slope of $G$ is continuous but its second derivative jumps, which may spoil that order, so this is an estimate.

With the labels 0.3 and 0.7, displaced atoms and vacancies agree with $f_j$ times the one-element solution to $10^{-11}$ per cascade. This is rounding error: the discrete equations factor just as the continuous ones do. It confirms the reduction but cannot reveal an error shared by both solutions.

An independent test draws 8000 cascades collision by collision, treating transfers below 0.5 eV as continuous loss. For the identical atoms at 500 eV it gives $3.703\pm0.012$ vacancies against 3.700, and $q=0.367$ against 0.375. The statistical error of $q$ is $\sqrt{0.367\times0.633/8000}=0.005$.

For a 500 eV silicon projectile in silicon carbide, the equations give 1.99 silicon and 3.30 carbon vacancies; the random cascades give $1.99\pm0.01$ and $3.29\pm0.02$. Antisites, which are captures on the wrong sublattice, show the largest relative gap: 0.444 against $0.462\pm0.008$, or about 2 standard errors. Both methods share the collision model, so their agreement tests the solution of (1), not the physics put into it.

## The 10 keV ion in silicon carbide

The ion displaces 124.5 atoms on 241 nodes, or 124.4 on a fourfold finer grid. Captures close about 21 of the vacancies, 7.2 of them by forming antisites. There remain

$$V_{\rm Si}+V_{\rm C}=41.2+62.3\approx103.4,\qquad V_{\rm C}/V_{\rm Si}=1.51.$$

A lattice silicon atom set moving with the same energy adds its own vacancy. A 10 keV carbon projectile gives $34.8+52.5=87.3$.

Giving both elements the threshold 25.45 eV, the harmonic mean of 20 and 35 eV, in the capture rule as well, with all else held fixed, changes the total by $+1.7$ % but lowers the ratio to 0.87. For this ion the separate thresholds mainly decide which sublattice is damaged more. The harmonic mean serves for the total but gets this order wrong. The arithmetic mean, 27.5 eV, does no better: it lowers the total by about 6 % and gives a ratio near 0.87. The wrong order thus comes from sharing one threshold, while the choice of average affects mainly the total.

Integrating $dE$ over the mean stopping, nuclear and electronic together, as if the loss were continuous, gives a path length of 13.1 nm, and the density is 96.1 atoms/nm³. A fluence of $10^{13}$ cm⁻² is 0.1 nm⁻², so the mean damage over that length is

$$\frac{0.1\times103.4}{13.1\times96.1}=0.0082\ \text{vacancies per atom}.$$

This is a nominal value: paths are not straight, and ions differ in how deep they go, so part of the damage lies beyond this length. The path also depends on the scattering law: the universal (ZBL) nuclear stopping gives about 17.4 nm, which with the same number of vacancies would lower the result to 0.0062.

Further changes, each made alone, show how firmly the total stands:

- no electronic stopping: $+29$ %;
- capture by like atoms alone: $+7.0$ %;
- Lenz-Jensen instead of Thomas-Fermi scattering: $-2.3$ %, although the ratio $V_{\rm C}/V_{\rm Si}$ is less firm and rises from 1.51 to 1.68;
- a binding loss of 5 eV: $-3.1$ %;
- displacement probability rising linearly from 0.7 to 1.3 times the threshold: $+2.1$ %.

These runs used 161 nodes, whose grid error is small beside the changes listed.

## What a real implant adds

The thresholds and the density of 3.2 g/cm³ are rough values for silicon carbide. Implants at higher energies lie outside the cases computed here. The model also assumes that every vacancy left by the collisions survives, which is doubtful. Of the vacancies counted, 45 % come from recoils that start below twice their threshold. At that limit the same continuous-loss estimate gives a path of roughly half a nanometre for either kind of recoil, two to three bond lengths. This length depends strongly on the scattering law, which is uncertain at tens of eV: the universal (ZBL) nuclear stopping gives 1.1 to 1.3 nm, about six bond lengths. Such atoms stop within about a nanometre of the vacancies they left, and some of these pairs may recombine. If all of these pairs recombined and no others did, 57 vacancies would remain of 103. This shows the scale of the omission; it is neither a prediction nor a bound, since other pairs can recombine too.

Nor do all the defects stay still. Some interstitials are mobile: with an assumed migration barrier of 0.7 eV and an attempt rate of $10^{13}$ s⁻¹, one hops about every 0.06 s at 300 K, and faster in a heated wafer. It can then meet a vacancy during an implant lasting seconds. The vacancies themselves, with barriers of several eV in silicon carbide, are practically immobile at 300 K. The result is therefore the damage left by the collisions, a starting point for an annealing calculation. Channelling along open crystal directions, losses through the surface and the overlap of cascades are also left out, and their effects on the damage have not been estimated here. Overlap is not confined to high fluence: at $10^{13}$ cm⁻² one ion falls on every 10 nm², so for random landing points the nearest neighbour is on average $\tfrac12\sqrt{10}\approx1.6$ nm away, while a cascade is several nanometres wide. The numerical output below lists the values for lower energies and for carbon projectiles.

## Values computed for the example and the checks

```
Si: Z 14, mass 28.085 u, threshold 35 eV
C: Z 6, mass 12.011 u, threshold 20 eV
density 3.2 g/cm3 = 96.1 atoms/nm3
largest Si-C transfer fraction 0.8393
hard spheres: E 800 eV, threshold 25 eV
 displaced 31.000
 1+vacancies, full capture 15.999
 1+vacancies, like capture 23.999
equal atoms, label fractions 0.3, 0.7
 largest gap to one element 1.0e-11 per cascade
 500 eV vacancies: two labels 3.6999, one 3.6999
 random cascades 3.7031 +- 0.0123
 first atom captured: eq 0.3751, random 0.3671
SiC at 500 eV, 8000 random cascades per projectile
 Si V_Si: eq 1.991, random 1.988 +- 0.013
 Si V_C: eq 3.302, random 3.291 +- 0.017
 Si antisites: eq 0.444, random 0.462 +- 0.008
 C V_Si: eq 1.848, random 1.833 +- 0.012
 C V_C: eq 3.204, random 3.189 +- 0.016
 C antisites: eq 0.430, random 0.437 +- 0.007
SiC per projectile: V_Si, V_C, antisites
 Si 0.1 keV: 0.098, 0.392, 0.129
 Si 1 keV: 4.320, 6.821, 0.846
 Si 10 keV: 41.170, 62.259, 7.218
 C 0.1 keV: 0.090, 0.382, 0.136
 C 1 keV: 3.994, 6.514, 0.803
 C 10 keV: 34.804, 52.525, 6.076
10 keV Si ion: displaced 124.5, vacancies 103.4
 grid halving changes vacancies by 0.05 %
 V_C/V_Si 1.512; common threshold 0.869
 common threshold used 25.45 eV
 path length 13.1 nm
 fluence 1e+13 /cm2: 0.0082 vacancies per atom
change of total vacancies, 10 keV Si ion:
 common threshold: +1.7 %
 no electronic stopping: +29.1 %
 like-atom capture only: +7.0 %
 Lenz-Jensen scattering: -2.3 %
 binding loss 5 eV: -3.1 %
 thresholds spread 30 %: +2.1 %
share from recoils below 2 thresholds 44.9 %
 path of Si at 70 eV: 0.41 nm
 path of C at 40 eV: 0.55 nm
hop time, 0.7 eV, 300 K, 1e+13 /s: 5.75e-02 s
```
